Why the electric solve gives the Seebeck coefficient but not κ_e

**The situation**

An n-type semiconductor bar at uniform temperature carries a current driven by a small electric field. The electrons also carry heat, because those that conduct best have energies different from the chemical potential. The same calculation therefore yields two numbers, the charge current and the heat current. If the bar is instead heated at one end with its contacts open, a voltage appears and heat flows by conduction. The voltage can be predicted from the first calculation, although no temperature gradient occurred in it. The heat conduction in general cannot.

The reason is that the linear collision operator is symmetric. This equates the two cross responses, heat current to field and charge current to temperature gradient, but says nothing about the heat current caused by a temperature gradient. There is one qualification: the second solve is dispensable when scattering is elastic, and in some inelastic cases too.

**The collision operator and its symmetry**

Let k label a Bloch state of one spin, with energy ε, velocity v and occupation f. A prime marks quantities of state k'. The equilibrium occupation is f0 = 1/(exp X + 1), with X = (ε − μ)/k_BT and μ the chemical potential measured from the band edge. If W_kk' is the golden-rule rate from k to k', collisions change f at the rate

I_k = Σ_k' [W_k'k f'(1 − f) − W_kk' f(1 − f')].

With r = f/(1 − f) this becomes

I_k = Σ_k' (1 − f)(1 − f')[W_k'k r' − W_kk' r].

In equilibrium r0 = exp(−X). Suppose k' lies higher by one phonon energy ħω. The upward rate is proportional to the phonon number N, the downward rate to N + 1, with the same squared matrix element. For phonons in equilibrium at the electron temperature, (N + 1)/N = exp(ħω/k_BT) = r0/r0'. Hence W_k'k r0' = W_kk' r0, and each bracket vanishes. For elastic scattering both rates are equal and so are r0 and r0'. Multiplying by (1 − f0)(1 − f0') gives

P_kk' ≡ f0(1 − f0')W_kk' = f0'(1 − f0)W_k'k = P_k'k.

Now write f = f0 + wφ, with w = f0(1 − f0) and φ small. Since dr/df = 1/(1 − f)², the change of r is wφ/(1 − f0)² = r0φ. The bracket vanishes at zeroth order, so its prefactor may be kept at equilibrium:

I_k = −(Cφ)_k, (Cφ)_k = Σ_k' P_kk'(φ_k − φ_k').

The Pauli factors are fully included. With ⟨x,y⟩ = Σ_k x_k y_k, exchanging k and k' and averaging gives

⟨ψ,Cφ⟩ = ½ Σ_kk' P_kk'(ψ_k − ψ_k')(φ_k − φ_k') = ⟨Cψ,φ⟩.

So C is symmetric, and ⟨φ,Cφ⟩ ≥ 0. A constant φ gives zero, because collisions conserve particle number. I assume time-reversal symmetry, so that P is unchanged when k and k' are both reversed, and I assume that scattering connects k to −k, if need be through intermediate states. An odd φ with Cφ = 0 must then vanish, and C can be inverted among odd functions. The sources below are odd.

The equilibrium phonons matter. In a numerical test on the model treated below, C was obtained by differentiating the nonlinear integral, with no symmetry imposed. Its asymmetry was of order 10⁻¹⁴ relative to its largest off-diagonal element, after scaling the diagonal to one. It stayed at that level for a degenerate gas with μ = 3k_BT. At the original μ, multiplying the phonon number by 1.5 raised it to 0.25.

**Two drives and four responses**

Let the carrier charge be q = −e. For uniform band parameters the steady Boltzmann equation is

v·∇f0 + (qE/ħ)·∇_k f0 = −Cφ.

Because df0/dX = −w, the two gradients are

∇f0 = (w/k_BT)[∇μ + (ε − μ)∇T/T],
∇_k f0 = −ħv w/k_BT.

Inserting these and changing the overall sign gives

Cφ = (w/k_BT) v·[q𝓔 − (ε − μ)∇T/T], 𝓔 = E − ∇μ/q.

Take everything along x in an isotropic material. Define two sources and their solutions:

a = wv, CA = a,
b = Xwv, CB = b.

Linearity gives

φ = (q𝓔/k_BT)A − (∇T/T)B.

The electric solve finds A and the thermal solve finds B. Define, with 2 for spin and V the volume,

K00 = (2/Vk_BT)⟨a,A⟩, K01 = (2/Vk_BT)⟨a,B⟩,
K10 = (2/Vk_BT)⟨b,A⟩, K11 = (2/Vk_BT)⟨b,B⟩.

The charge current is J = (2q/V)⟨a,φ⟩. The heat current, which counts energy from μ, is J_Q = (2k_BT/V)⟨b,φ⟩. Inserting φ,

J = q²K00 𝓔 − q k_B K01 ∇T,
J_Q = q k_BT K10 𝓔 − k_B²T K11 ∇T.

At ∇T = 0 the first line gives σ = e²K00, and the ratio J_Q/J gives the Peltier coefficient Π = k_BT K10/(qK00). At J = 0 the field is 𝓔 = S∇T with

S = k_B K01/(qK00) = −(k_B/e)K01/K00.

Putting this field into the second line and setting J_Q = −κ_e∇T gives

κ_e = k_B²T (K11 − K10K01/K00).

**Why one solve gives S**

As it stands, S contains B. Symmetry removes it:

⟨a,B⟩ = ⟨CA,B⟩ = ⟨A,CB⟩ = ⟨A,b⟩.

The first step uses the equation for A, the second the symmetry of C, the third the equation for B. Therefore K01 = K10 and Π = TS. The Seebeck coefficient is the heat moment of the electric solution, whatever the mixture of scattering mechanisms, within the assumptions made. In an anisotropic crystal, "one solve" means one for each field direction, and the relation becomes K01_ij = K10_ji.

**Why it does not give κ_e**

The same manipulation applied to K11 gives ⟨b,B⟩ = ⟨B,CB⟩, which still contains B. That A lacks the information can be shown by building two collision operators with the same A and different κ_e.

Choose a vector u that is odd in k, with ⟨u,A⟩ = 0 and ⟨u,B⟩ ≠ 0. Change the weights to P'_kk' = P_kk' − λu_k u_k'. They remain symmetric, and for small enough λ they remain non-negative, provided P_kk' > 0 for every pair whose weight is lowered. Dividing by f0(1 − f0') gives rates that obey detailed balance. Since the elements of u sum to zero, the new operator is

C'φ = Cφ + λu⟨u,φ⟩.

It follows that C'A = a. The electric solution, σ and S are unchanged. The thermal solution B' obeys CB' + λu⟨u,B'⟩ = b. With z defined by Cz = u,

B' = B − λz⟨u,B'⟩.

Taking the product with u gives ⟨u,B'⟩ = ⟨u,B⟩/(1 + λ⟨u,z⟩). Also ⟨b,z⟩ = ⟨CB,z⟩ = ⟨B,u⟩. Therefore

⟨b,B'⟩ = ⟨b,B⟩ − λ⟨u,B⟩²/(1 + λ⟨u,z⟩).

For λ > 0 the thermal response falls while everything the field solve can report stays fixed. I tried this on a small model crystal with μ = 0, three energy shells at 0.5, 1.5 and 3 k_BT, twelve states on each, and random symmetric weights between all states. The two operators gave the same σ and S to ten digits, but the second κ_e was 0.807 times the first.

**When the second solve can be skipped**

It is tempting to use XA in place of B, since b = Xa. Apply C to this guess:

(C XA)_k = Σ_k' P_kk'(X_k A_k − X_k' A_k').

Adding and subtracting X_k A_k' in the bracket separates X_k(CA)_k = b_k from a remainder:

C(XA) = b + R, R_k = Σ_k' P_kk'(X_k − X_k')A_k'.

The guess is correct when R = 0. This happens in two simple cases.

- Elastic scattering. P connects only states with X_k = X_k', so each term vanishes, however strongly the scattering depends on angle. In the model crystal, deleting all transitions between shells made B and XA agree to rounding. With those transitions present, they differed by up to 3.5% of the largest element of B.
- Inelastic scattering that forgets direction. If P_kk' is unchanged when k' is reversed, the terms from k' and −k' cancel, because A is odd. Scattering then acts as a relaxation time.

So a second solve is called for when scattering both changes the energy and retains some memory of direction. Polar optical phonons do both.

The sign of the error can be traced too. Since XA = B + C⁻¹R, the guess for ⟨b,B⟩ is too large by ⟨b,C⁻¹R⟩ = ⟨B,R⟩. Replace B by XA − C⁻¹R and symmetrize the first product in k and k':

⟨b,XA⟩ − ⟨b,B⟩ = ½ Σ_kk' P_kk'(X_k − X_k')²A_k A_k' − ⟨R,C⁻¹R⟩.

The first term is positive when energy-changing collisions favour forward directions, for which A_k and A_k' have the same sign. The second term is never positive. Their competition decides whether the guess is high or low.

There is a physical picture for part of the first term. With no net current, electrons above a certain energy drift one way and those below it drift the other way. A hot electron that emits a phonon, keeps its direction and ends below that energy joins the colder group while moving against that group's drift. This weakens the counterflow that carries heat, and a calculation that only rescales A by energy misses it. Transitions that stay on one side of that energy also contribute to the first term. In the example below the drift changes sign 63 meV above the band edge, which is not the mean transport energy, and these transitions supply about 57% of the first term.

**How large: a polar semiconductor**

The example has round parameters roughly like those of n-type GaAs: T = 300 K, electron density n = 10¹⁶ cm⁻³, effective mass m = 0.067 electron masses, phonon energy ħω = 36 meV, and relative permittivities η∞ = 11 and η_s = 13. The band is parabolic. The squared polar coupling is F/(Vq²), where q here is the phonon wavenumber and

F = (e²ħω/2ε₀)(1/η∞ − 1/η_s).

Acoustic phonons are treated as elastic, with rate (2π/ħ)(Ξ²k_BT/c)D(ε), where Ξ = 7 eV, c = 140 GPa and D is the density of states per spin and volume.

For an isotropic band put φ = g(ε)cos θ, with θ the angle to the x axis. Averaging cos θ' around the direction of k leaves cos θ times the cosine of the scattering angle. The polar kernel 1/q² therefore enters through two angular averages, for wavenumbers k and k':

L0 = (1/2kk') ln[(k + k')/|k − k'|],
L1 = [(k² + k'²)L0 − 1]/(2kk').

L0 weights scattering out and L1 weights the direction kept on arrival. L1 is positive because small q is favoured. The electric equation becomes a ladder in energy:

(Dw/τ_ac)g(ε) + Σ_± G_±[L0 g(ε) − L1 g(ε ± ħω)] = Dwv.

Here τ_ac is the inverse of the acoustic rate and v is the speed. For a lower energy ε₁ and upper energy ε₂, G = (2π/ħ)F N f0(ε₁)[1 − f0(ε₂)]D(ε₁)D(ε₂). The downward term is absent when ε < ħω. The thermal equation has the same left side and X times the right side. In the K coefficients the average of cos²θ supplies a factor 1/3.

The density fixes μ = −97.3 meV, below the band edge. The two solves give

K00 = 5.731 × 10⁴⁰ J⁻¹ s⁻¹ m⁻¹,
K10/K00 = 5.863, K11/K00 = 36.217.

The electric solve alone supplies the first two numbers:

σ = (1.602 × 10⁻¹⁹ C)² × 5.731 × 10⁴⁰ J⁻¹ s⁻¹ m⁻¹ = 14.7 S/cm,
S = −86.17 µV/K × 5.863 = −505 µV/K.

The mobility is 9180 cm²/Vs. The mean energy of transport, μ + k_BT K10/K00, is 54 meV above the band edge. The large |S| reflects its distance from μ.

The third number is needed for heat conduction:

K11/K00 − (K10/K00)² = 36.217 − 34.374 = 1.843,
κ_e = 1.843 (k_B/e)² σT = 0.0060 W/(m K).

The guess B = XA gives 36.763 in place of 36.217. That is an error of only 1.5% in K11, but the subtraction leaves 2.389 in place of 1.843, and κ_e becomes 0.0078 W/(m K), 30% above the result of the second solve. Here A has the sign of v and L1 > 0, so the first term in the error formula is positive. The high guess shows that this term outweighs the second.

The relation K01 = K10 was tested without assuming it. The numerically differentiated operator, on a coarser energy mesh with 48 angles, gave S = −505.203 µV/K from the field solve and the same value from the temperature-gradient solve.

The elastic limit gives a scale for the factor 1.843. For a dilute gas with acoustic scattering alone, τ_ac ∝ ε^(−1/2), while D ∝ ε^(1/2) and v² ∝ ε. With y = ε/k_BT, the conduction weight Dwv²τ_ac is proportional to y exp(−y). Its mean of y is 2!/1! = 2 and its mean of y² is 3!/1! = 6. Since B = XA here, κ_e/σT equals the variance 6 − 4 = 2 times (k_B/e)², and S = −(k_B/e)(2 − μ/k_BT). In this limit one solve gives all three coefficients.

**How the model compares with a real sample**

A room-temperature mobility of several thousand cm²/Vs is the right size for lightly doped GaAs. One omission is scattering from the donors. Adding one singly charged, screened donor per electron, at fixed electron density, lowers σ from 14.7 to 12.4 S/cm, changes S from −505 to −518 µV/K, and lowers κ_e from 0.0060 to 0.0055 W/(m K). Non-parabolicity raises the mass by about 7% at the mean transport energy. With the change in Bloch overlap ignored, this lowers σ by about 12% and κ_e by about 15%. The overlap change weakens large-angle scattering, however. Including it in the usual two-band (Kane) form reduces the falls to about 5% and 7%, which is less than the effect of the donors. Screening of the polar coupling is weak: the squared ratio of the screening wavenumber to the wavenumber of an electron with energy ħω is about 1%, and static screening raises σ by about 1% and κ_e by about 2%. The upper valleys hold about 0.02% of the electrons. Electron–electron scattering and phonon drag are left out and their effects were not sized. With drag the phonons leave equilibrium, and the operator used here is no longer the whole problem.

The linear treatment requires the energy gained over a mean free path to be small compared with k_BT. An average path of about 160 nm gives a field scale of 1.6 kV/cm. The path depends on energy and reaches about 270 nm just below the phonon energy, so the field must be well below about 1 kV/cm.

In such a sample the lattice conducts roughly 50 W/(m K), so κ_e is about 0.01% of the lattice part. The 30% error is then irrelevant to the total heat flow. It matters where electrons carry an appreciable share of the heat, but its size there must be computed for the scattering in that material.

**What changes in a magnetic field**

A magnetic field 𝐁 adds (q/ħ)(v × 𝐁)·∇_k(wφ) to the left side of the Boltzmann equation. Since ∇_k w is parallel to v, this equals Λφ with

Λ = w(q/ħ)(v × 𝐁)·∇_k.

The divergence of w(v × 𝐁) in k-space is zero, because v is a gradient and so has no curl. Integration by parts then gives ⟨ψ,Λφ⟩ = −⟨Λψ,φ⟩. Transposing C + Λ yields C − Λ, the operator for the reversed field:

K10_ij(𝐁) = K01_ji(−𝐁).

To obtain S at 𝐁 from electric solves, one therefore solves at −𝐁 for all field directions. A solve at +𝐁 suffices if the crystal symmetry makes the two equivalent. An isotropic band is such a case: reversing 𝐁 there has the same effect as transposing the tensor. In the low-symmetry model crystal, the xx elements of K10 and K01 at the same field differed by 0.4%. With the field reversed for one of them, they agreed to rounding.

**What to do in a calculation**

For σ and S at zero field, solve for A once and take its charge and heat moments. For κ_e with inelastic scattering that keeps some direction, solve again with the thermal source. The operator is the same, so a stored factorization can be reused. An iterative solver needs a second run.

It is safer to remove the cancellation before that second run. With s = K10/K00 from the electric solve, use the source b − sa, whose solution is B − sA. Then

(2/Vk_BT)⟨b − sa, B − sA⟩ = K11 − 2sK01 + s²K00 = K11 − K01²/K00.

This is κ_e/(k_B²T) directly, and it cannot be negative because C is not. Without this step, a 1% error in K11 alone would become an error of about 20% in κ_e for the example.

The symmetry should also survive discretization. If the energy-conserving delta function is broadened, an upward transition may have ε' − ε slightly different from ħω. The rates used above then give

P_kk'/P_k'k = exp[(ε' − ε − ħω)/k_BT],

which is no longer one. Computing one weight of each pair and using it for both directions restores the symmetry, and with it K01 = K10. This equality does not show that the broadening is small enough, so convergence with its width must be checked separately.

The numerical output below lists most of the values used here.

Computed results

```
temperature = 300 K
electron density = 1.0e+16 cm^-3
effective mass = 0.067 m_e
optical phonon energy = 36.0 meV
permittivities high/static = 11 / 13
deformation potential = 7.0 eV
elastic constant = 140 GPa
kB T = 25.852 meV
phonon occupation = 0.3306
chemical potential = -97.34 meV
kB/e = 86.173 uV/K
K00 = 5.73093e+40 1/(J^2 s m) x J
K10/K00 = 5.86297
K11/K00 = 36.21714
K11/K00 guessed from A = 36.76340
conductivity = 14.711 S/cm
mobility = 9182 cm2/Vs
Seebeck = -505.23 uV/K
Peltier = -151.57 mV
kappa_e, second solve = 0.00604 W/(m K)
kappa_e guessed from A = 0.00783 W/(m K)
error of guess = 29.64 %
Lorenz ratio = 1.8427 (kB/e)^2
mesh shift, largest = 2.7e-10
raw mesh: S from field = -505.2028 uV/K
raw mesh: S from grad T = -505.2028 uV/K
raw/reduced K difference = 3.5e-07
raw operator asymmetry = 4.8e-14
same, degenerate gas = 1.1e-14
same, phonon number x1.5 = 0.251
elastic limit Lorenz = 2.00000 (kB/e)^2
toy pair: sigma ratio = 1.0000000000
toy pair: S ratio = 1.0000000000
toy pair: kappa ratio = 0.80675
toy elastic |B-XA|/|B| = 3.5e-16
toy inelastic |B-XA|/|B| = 0.0348
toy K10(+B) vs K01(+B) = 4.01e-03
toy K10(+B) vs K01(-B) = 4.4e-16
with impurities: sigma = 12.380 S/cm
with impurities: S = -518.31 uV/K
with impurities: kappa_e = 0.00547 W/(m K)
mean transport energy = 54.2 meV
non-parabolic mass shift = 6.7 %
upper-valley population = 0.021 %
screening of polar coupling = 0.85 %
mean free path = 158 nm
field scale kT/(e path) = 1.64 kV/cm
rough lattice kappa = 50 W/(m K)
kappa_e / lattice kappa = 1.2e-04
```
